# Why inversion symmetry makes beta-Ga2O3 non-polar and kappa-Ga2O3 polar

## The same oxide, two kinds of interface charge

A designer who wants a dense electron sheet in a gallium oxide transistor can choose between crystals of the same composition but different structure. Two are compared here. In the monoclinic beta phase the sheet has to come from dopants, gating or charge at an interface: neither the crystal nor a uniform strain supplies a polarization charge. In the orthorhombic kappa phase a film grown along its $c$ axis can carry bound charge of order $10^{14}\ \mathrm{cm^{-2}}$ on its faces, and strain changes that charge.

The cause is not "monoclinic" against "orthorhombic". Beta-Ga2O3 has space group $C2/m$, which contains an inversion centre. Kappa-Ga2O3 has space group $Pna2_1$, which contains none and allows a polarization along one axis only, $c$.

The argument concerns an insulating, defect-free bulk crystal at zero macroscopic field under uniform strain. Surfaces, interfaces and strain gradients are treated separately below.

## What inversion does to beta

A macroscopic property must be unchanged by every point operation $R$ of the crystal. The translations attached to screw axes and glide planes do not matter, because a macroscopic tensor has no position. For the polarization $P_i$ and the piezoelectric tensor $e_{ijk}$, this requires

$$P_i=\sum_j R_{ij}P_j,\qquad e_{ijk}=\sum_{lmn}R_{il}R_{jm}R_{kn}e_{lmn}.$$

Here $e_{ijk}$ gives the polarization along $i$ per unit strain $\eta_{jk}$, so $e_{ijk}=e_{ikj}$. Inversion is $R_{ij}=-\delta_{ij}$. The second condition becomes $e_{ijk}=(-1)^3e_{ijk}=-e_{ijk}$, so every component vanishes.

The first condition needs more care, because bulk polarization is not a single-valued vector. Describing the same crystal with one elementary charge $e$ per cell assigned to the next cell adds $e\mathbf R/V$, where $\mathbf R$ is a lattice vector and $V$ the cell volume. Inversion therefore requires

$$-\mathbf P=\mathbf P+\frac{e\mathbf R}{V}\quad\Rightarrow\quad \mathbf P=-\frac{e\mathbf R}{2V}.$$

The allowed values are zero or half a quantum, modulo whole quanta. For beta, the closed-shell count with Ga$^{3+}$ and O$^{2-}$ selects zero: every ion at fractional position $\mathbf s$ has a distinct partner of equal charge at $-\mathbf s$, and their dipoles cancel. Inverting beta returns the same crystal, so inversion supplies no second polarity to switch into.

The piezoelectric result extends beyond small strain. Uniform strain moves a point from $\mathbf r$ to $F\mathbf r$, and $F(-\mathbf r)=-F\mathbf r$, so the strained lattice keeps its inversion centre. If the ions relax to a state that also keeps it, the polarization remains zero at any such strain. The argument fails if strain drives a polar instability, because the relaxed crystal then loses the centre by itself.

## What remains in kappa

The point group of kappa is $mm2$. With $x,y,z$ along $a,b,c$, it consists of the identity, the mirrors $x\to-x$ and $y\to-y$, and their product, a half-turn about $z$. The first mirror gives $P_x=-P_x$ and the second $P_y=-P_y$, again up to a quantum; the ionic count selects zero for both. Neither changes $P_z$, so a polarization along $c$ is allowed.

For $e_{ijk}$, each mirror multiplies a component by $-1$ for every index equal to its own axis. A component survives only if $x$ and $y$ each occur an even number of times. The three indices can then be $zxx$, $zyy$, $zzz$, $xxz$ or $yyz$, apart from exchange of the last two. With Voigt indices $1$ to $6$ for $xx,yy,zz,yz,xz,xy$ and engineering shears,

$$e=\begin{pmatrix}0&0&0&0&e_{15}&0\\0&0&0&e_{24}&0&0\\e_{31}&e_{32}&e_{33}&0&0&0\end{pmatrix}.$$

Counting the free constants in other groups separates inversion from crystal system. Averaging a tensor over the group projects it onto its invariant part, and the trace of a projector is the dimension of that part. A vector transforms with trace $\operatorname{tr}R$. If $R$ has eigenvalues $\lambda_i$, a symmetric pair of indices has trace

$$\sum_{i\le j}\lambda_i\lambda_j=\tfrac12\left[(\operatorname{tr}R)^2+\operatorname{tr}R^2\right].$$

For a group of $|G|$ operations the numbers of free constants are therefore

$$n_P=\frac1{|G|}\sum_R\operatorname{tr}R,\qquad n_e=\frac1{|G|}\sum_R\operatorname{tr}R\,\frac{(\operatorname{tr}R)^2+\operatorname{tr}R^2}{2}.$$

In $mm2$ the traces are $3,1,1,-1$, and $\operatorname{tr}R^2=3$ throughout because each operation squares to the identity. Hence $n_P=(3+1+1-1)/4=1$ and $n_e=(18+2+2-2)/4=5$. The same sums give:

| Point group | System | $n_P$ | $n_e$ |
|---|---|---:|---:|
| $2/m$ (beta) | monoclinic | 0 | 0 |
| $2$ | monoclinic | 1 | 8 |
| $m$ | monoclinic | 2 | 10 |
| $mm2$ (kappa) | orthorhombic | 1 | 5 |
| $222$ | orthorhombic | 0 | 3 |
| $mmm$ | orthorhombic | 0 | 0 |

A monoclinic crystal can thus be polar, and an orthorhombic one can be non-polar. Group $222$ also shows that piezoelectricity does not require a spontaneous polarization.

## How the ions produce or cancel the response

Let $u$ collect the internal displacements of the ions, beyond the motion they share with the strained cell, and let $\eta$ be the strain. For small changes the energy is

$$U=\tfrac12u^{T}Ku+u^{T}\Lambda\eta+\tfrac12\eta^{T}C_0\eta,$$

where $K$ is the force-constant matrix, $\Lambda$ couples strain to ionic forces and $C_0$ is the stiffness with internal displacements frozen. Setting $\partial U/\partial u=0$ gives $Ku=-\Lambda\eta$, so

$$u=-K^{+}\Lambda\eta,\qquad e_{i\alpha}=\frac1V\sum_s q_s\frac{\partial u_{s,i}}{\partial\eta_\alpha}.$$

The pseudo-inverse $K^+$ leaves out rigid translation, which costs no energy and creates no dipole in a neutral cell. Here $q_s$ is the fixed charge of ion $s$, and $e$ is the proper tensor: it omits the geometric change of a polarization carried along by the deforming cell.

Inverting the strained beta crystal leaves the strain unchanged but turns a displacement $\mathbf u$ at $\mathbf r$ into $-\mathbf u$ at $-\mathbf r$. Since the energy minimum is unique apart from translation, inversion partners move oppositely. Their charges are equal, so their dipoles cancel. Ions in beta do move under strain, but in compensating pairs. In kappa the ions have no such partners.

A ball-and-spring calculation makes this visible. It uses rough, rounded crystal structures, formal charges $+3$ and $-2$, and springs between all ions closer than $3.6$ Å. Each spring is at its rest length in the unstrained crystal, with a constant proportional to the inverse sixth power of that length. The common stiffness scale cancels from $e$. Long-range Coulomb forces and electronic response are absent, so the values illustrate the mechanism and are not material constants.

For kappa, solving the linear equations numerically gives $e_{31}=-0.07$, $e_{32}=-0.08$, $e_{33}=0.47$, $e_{24}=-0.13$ and $e_{15}=-0.36\ \mathrm{C/m^2}$. The other components vanish to rounding error, as do all components for beta. The pattern of zeros is fixed by symmetry, but the nonzero values depend on the arbitrary spring law. Cutoffs between $3.2$ and $4.6$ Å move $e_{33}$ between $0.47$ and $0.65\ \mathrm{C/m^2}$. Exponents from 2 to 10 move it between about $0$ and $0.9\ \mathrm{C/m^2}$. Both $e_{31}$ and $e_{32}$ change sign for some of these choices.

Now shift all gallium ions in beta by $0.12$ Å along $a$ relative to oxygen, and reset the springs to the new distances. The crystal remains monoclinic and keeps its mirror plane, but it loses inversion. Ten constants appear, the largest of magnitude $0.21\ \mathrm{C/m^2}$ ($0.17$ to $0.34\ \mathrm{C/m^2}$ over the same range of cutoffs and exponents). The lattice vectors were held fixed, so the lost inversion centre, not a change of crystal system, switches on the response.

## A polar axis does not guarantee switching

Inverting all coordinates of kappa leaves every interionic distance, and hence the energy, unchanged. The two polarities are therefore equally stable at zero field. Symmetry says nothing about the barrier between them, or whether a field below breakdown can drive the crystal across it.

The size of $P$ also requires a reference. For the ionic picture, take $a=5.05$ Å, $b=8.70$ Å and these rounded fractional heights along $c$:

- Ga: $0,\ 0.307,\ 0.583,\ 0.796$;
- O: $0.427,\ 0.432,\ 0.202,\ 0.200,\ 0.672,\ 0.939$.

Each height $z$ represents four ions, two at $z$ and two at $z+\tfrac12$. The half-cell shifts cancel in the charge-weighted sum because the cell is neutral. The remaining sum is

$$4\left[3(1.686)-2(2.872)\right]=-2.744,$$

which equals $0.256$ modulo one. The polarization quantum along $c$ is $ec/V=e/(ab)=36.5\ \mathrm{\mu C/cm^2}$. The ionic polarization is therefore $(0.256+n)\times36.5\ \mathrm{\mu C/cm^2}$, with $n$ an integer that the static structure does not fix.

A reversal path fixes it. Move every ion in a straight line from one polarity to the other. If this transports charge $2P$ per area, each half of the path carries $P$, which is the polarization relative to the midpoint. For the paths below, the midpoint has an inversion centre. Paths were built by inverting the crystal as $\mathbf r\to\mathbf t-\mathbf r$ and pairing ions of the same element so that the summed squared displacement was smallest. The in-plane components of $\mathbf t$ were zero or half a cell, and its $c$ component was scanned.

Three of the four in-plane choices give $-27\ \mathrm{\mu C/cm^2}$, including the one with the smallest root-mean-square displacement from the midpoint, $0.33$ Å. The fourth gives $192\ \mathrm{\mu C/cm^2}$, six quanta away. The end states are the same two polarities; the ions take different routes between them. A quoted switching polarization thus needs a path, and these geometric paths say nothing about the energy barrier.

## How large the effect is in a film

Consider a 20 nm kappa film with $c$ normal to its faces. Rough typical inputs are $P=25\ \mathrm{\mu C/cm^2}$ ($0.25\ \mathrm{C/m^2}$), relative permittivity $\varepsilon_r=12$, a gap of $4.9$ eV and an electron mass of $0.3\,m_e$. The bound sheet density is

$$\frac Pe=\frac{0.25}{1.602\times10^{-19}}\ \mathrm{m^{-2}}=1.56\times10^{14}\ \mathrm{cm^{-2}}.$$

With no free charge and no field outside, the displacement $D=\varepsilon_0\varepsilon_rE+P$ is zero inside the film. Therefore

$$|E|=\frac{P}{\varepsilon_0\varepsilon_r}=\frac{0.25}{12(8.854\times10^{-12})}\ \mathrm{V/m}=23.5\ \mathrm{MV/cm}.$$

Across 20 nm this would be a drop of $47$ V. The field is about three times a rough breakdown field of $8\ \mathrm{MV/cm}$, so an unscreened film of this thickness is not a realistic state.

The potential energy drop reaches the gap at a thickness of $4.9\ \mathrm{V}/(23.5\ \mathrm{MV/cm})=2.1$ nm. Confinement adds to the cost of moving an electron from the valence band at one face to the conduction band at the other, so the transfer lowers the energy only in a thicker film. If that transfer holds the drop near the gap, the field in the 20 nm film is $4.9\ \mathrm{V}/20\ \mathrm{nm}=2.45\ \mathrm{MV/cm}$. About 10% of $P$ then remains unscreened. In this estimate the residual field falls as the inverse of thickness, and the screening charge approaches $P$ in a thick film.

Direct tunnelling across the gap could not complete this screening. For a triangular barrier the tunnelling probability is roughly $\exp(-B)$, with

$$B=\frac{4\sqrt{2m}\,E_g^{3/2}}{3e\hbar |E|}=166$$

at the residual field, where $m$ is the electron mass above and $E_g$ the gap. At the unscreened field $B$ is only about 17. The triangular barrier overstates the exponent for band-to-band tunnelling: a two-band dispersion gives $B=\pi\sqrt{2m}\,E_g^{3/2}/(4e\hbar|E|)$, which is 98 and 10 at the two fields. In this estimate tunnelling lowers the field to roughly 5 to $8\ \mathrm{MV/cm}$ within hours to days, screening two thirds or more of $P$, but it dies out well before the residual field is reached. Surface states, defects, contacts or charge captured during growth must supply the rest, and they may pin the drop below the gap.

If the whole sheet consisted of electrons in one two-dimensional subband, its Fermi energy $\pi\hbar^2(P/e)/m$ would be $1.25$ eV, against $k_BT=0.026$ eV at 300 K. The electrons would be strongly degenerate. Their filling energy is a quarter of the gap, and confinement in the narrow well at the face adds more. Take a self-consistent effective-mass estimate with a hard wall, a parabolic band and the valence edge pinned at the Fermi level on the far face. It puts the lowest subband $1.8$ eV and the Fermi level $2.7$ eV above the band edge at the face, with about 17% of the electrons in a second subband. The total drop is then $7.6$ V rather than the gap. Most of the excess falls inside the sheet, so the residual field rises only to about $2.9\ \mathrm{MV/cm}$, with 12% of $P$ unscreened. The gap-limited field is thus an estimate, not a precise operating value.

Strain makes a smaller change. Leave out the strain that the residual field itself causes. For equal in-plane strains $\eta=1\%$ and a free top face, zero normal stress then gives $\eta_3=-\eta(C_{13}+C_{23})/C_{33}$, where $C$ is the relaxed stiffness. The spring model gives $\eta_3=-1.27\%$ and

$$\Delta P_3=\eta(e_{31}+e_{32})+\eta_3e_{33}\approx-0.75\ \mathrm{\mu C/cm^2}.$$

This has the same direction as the $-27\ \mathrm{\mu C/cm^2}$ found above, so on that branch it raises the magnitude. The face area also grows by about $2\eta=2\%$, which dilutes $25\ \mathrm{\mu C/cm^2}$ by $0.5\ \mathrm{\mu C/cm^2}$. The net change is about 1% of $P$ for these spring settings. It is a difference of two similar terms, and spring exponents from 2 to 10 move it between roughly $-2\%$ and $+3\%$. The model therefore fixes neither its sign nor its size, and shows only that it is a few percent of $P$ at most. Device design needs measured or first-principles values of $e$ and $C$.

Temperature matters less here: an assumed pyroelectric coefficient of $10\ \mathrm{\mu C/(m^2K)}$ gives $0.1\ \mathrm{\mu C/cm^2}$ over 100 K.

## What can still polarize beta

Inversion does not forbid every polarization in a beta device. A strain gradient changes sign under inversion, as polarization does, so flexoelectricity is allowed. With an assumed coefficient of $1\ \mathrm{nC/m}$ and a strain change of 1% across 20 nm, the polarization is

$$10^{-9}\times\frac{0.01}{20\times10^{-9}}\ \mathrm{C/m^2}=0.05\ \mathrm{\mu C/cm^2}.$$

An applied field also produces ordinary dielectric polarization, $\varepsilon_0(\varepsilon_r-1)E$. For $\varepsilon_r=10$ and $1\ \mathrm{MV/cm}$ this is $0.8\ \mathrm{\mu C/cm^2}$. It vanishes with the field and is already contained in the permittivity. A surface or interface breaks inversion locally and may hold dipoles or trapped charge, but these are properties of that boundary.

## Consequences for devices

Real kappa films can depart from the example through compensation and mixed polarity. The input of $25\ \mathrm{\mu C/cm^2}$ is typical of calculated values for an ideal crystal, not a promise of mobile charge. If a fraction $f$ of the area has reversed polarity, the area-averaged polarization is $(1-2f)P$; 10% reversed area lowers it to $20\ \mathrm{\mu C/cm^2}$. Films can also contain domains rotated about $c$. These share the same $P_z$ and, under equal biaxial strain, the same normal piezoelectric response, but they average the in-plane properties.

For a beta device simulation, set the bulk spontaneous and piezoelectric charges to zero while the average structure retains inversion. Obtain the electron sheet from doping, gating or a known interface charge. Strain may still alter band edges and transport. If a sheet charge appears, look first to dopants, traps and interfaces.

For kappa, specify the polarity and include the bound charge $(\mathbf P_1-\mathbf P_2)\cdot\mathbf n$ at a junction, where $\mathbf n$ points from layer 1 to layer 2 and both polarizations use compatible references. Include the compensating charge as well. Placing $c$ in the film plane removes the spontaneous charge from the main faces. If the film normal is then along $a$ or $b$, only a shear between $c$ and that normal can add piezoelectric charge there, through $e_{15}$ or $e_{24}$. Under uniform strain at zero field, a top face free of shear stress excludes it. A claim of switching needs evidence of reversal between two remanent states, with leakage and trap charging separated from the signal. The polar space group alone does not provide it.
